# A conserved product for two oxides in linear-parabolic growth: a numerical check

```python
"""
Result under test: two oxides growing by dx/dt = B/(2x+A), with common A and B,
keep I = (x1-x2)*(x1+x2+A) constant. B may vary in time; A may not.
x1, x2: total oxide thicknesses (nm); A: linear-parabolic length (nm);
B: parabolic rate constant (nm^2/h); t: time (h).
Microscopic model: D diffusivity, k interface reaction coefficient,
h gas transfer coefficient, C* equilibrium oxidant concentration,
N oxidant number per unit volume of oxide.
Example inputs are rounded, in the rough regime of steam oxidation of
silicon near 1000 C. They are model inputs, not measured results.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

A = 200.0
B = 3.0e5
START_1, START_2 = 300.0, 20.0
TEMPERATURE = 1273.0
ENERGY_B = 0.8             # eV, rough activation energy of B
ENERGY_LINEAR = 2.0        # eV, rough activation energy of B/A
ENERGY_A = ENERGY_B - ENERGY_LINEAR
FACE_RATIO = 1.7           # rough ratio of linear constants of two faces
EXTRA_LENGTH = 7.0         # nm, rough decay length of extra initial rate
STORED_RATIO = 1.0e-3      # rough C*/N
K_BOLTZMANN = constants.value("Boltzmann constant in eV/K")


def invariant(x1, x2, length=A):
    return (x1 - x2) * (x1 + x2 + length)


def integrate(start, hours, length=A, parabolic=B, extra=0.0):
    """Thickness from direct numerical integration of the growth rate."""
    def rate(t, x):
        return parabolic / (2*x + length) + extra*np.exp(-x/EXTRA_LENGTH)
    if hours == 0:
        return start
    run = solve_ivp(rate, (0, hours), [start], method="DOP853",
                    rtol=1e-11, atol=1e-11)
    assert run.success
    return run.y[0, -1]


def closed_form(start, hours, length=A, parabolic=B):
    return -length/2 + np.sqrt(length**2/4 + start**2 + length*start
                               + parabolic*hours)


def activated(value, energy, temperature):
    return value*np.exp(-energy/K_BOLTZMANN
                        * (1/temperature - 1/TEMPERATURE))


# Growth law from the flux balance, solved on a grid in arbitrary units.
def grid_growth_rate(x, D, k, h, c_star, N, cells=40):
    dx = x/cells
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0], matrix[0, 1] = h + D/dx, -D/dx
    source[0] = h*c_star
    for i in range(1, cells):
        matrix[i, i-1:i+2] = [1, -2, 1]
    matrix[-1, -2], matrix[-1, -1] = D/dx, -D/dx - k
    return k*np.linalg.solve(matrix, source)[-1]/N


for x in (0.2, 1.0, 6.0):
    for c_star in (0.4, 1.2):
        D, k, h, N = 1.5, 2.0, 3.0, 7.0
        predicted = (2*D*c_star/N)/(2*x + 2*D*(1/k + 1/h))
        assert np.isclose(grid_growth_rate(x, D, k, h, c_star, N),
                          predicted, rtol=1e-10)

# Main result, closed thickness formula and table.
I0 = invariant(START_1, START_2)
print(f"A = {A:.0f} nm; B = {B:.0f} nm^2/h")
print(f"Initial oxides: {START_1:.0f} and {START_2:.0f} nm")
print(f"Initial invariant I = {I0:.1f} nm^2")
print("Columns: t(h) x1(nm) x2(nm) x1-x2(nm) x1+x2+A(nm) I(nm^2)")
previous_difference = np.inf
for hours in (0, 0.25, 1.0, 4.0):
    x1, x2 = integrate(START_1, hours), integrate(START_2, hours)
    assert np.isclose(x1, closed_form(START_1, hours), rtol=1e-8)
    assert np.isclose(x2, closed_form(START_2, hours), rtol=1e-8)
    assert np.isclose(invariant(x1, x2), I0, rtol=1e-7)
    assert 0 < x1 - x2 < previous_difference
    previous_difference = x1 - x2
    print(f"{hours:.2f} {x1:.2f} {x2:.2f} {x1-x2:.2f} "
          f"{x1+x2+A:.2f} {invariant(x1, x2):.1f}")
print(f"Late-time estimate of x1-x2 at 4 h: "
      f"{I0/(2*np.sqrt(B*4)):.2f} nm")

# A common change of B leaves the invariant unchanged.
p1 = integrate(integrate(START_1, 0.5), 0.5, parabolic=2*B)
p2 = integrate(integrate(START_2, 0.5), 0.5, parabolic=2*B)
assert np.isclose(invariant(p1, p2), I0, rtol=1e-7)
print(f"B doubled after 0.5 h, at 1 h: x1 = {p1:.2f}, x2 = {p2:.2f} nm")
print(f"Its difference = {p1-p2:.2f} nm; I = {invariant(p1, p2):.1f} nm^2")

# Limiting regimes.
late = 1.0e6
late_difference = closed_form(START_1, late) - closed_form(START_2, late)
assert np.isclose(late_difference, I0/(2*np.sqrt(B*late)), rtol=1e-3)
thin1 = integrate(START_1, 1, length=1e6, parabolic=3e8)
thin2 = integrate(START_2, 1, length=1e6, parabolic=3e8)
assert thin2 - START_2 > 100
assert np.isclose(thin1 - thin2, START_1 - START_2, rtol=1e-3)
thick1, thick2 = integrate(3e5, 1e6), integrate(2e5, 1e6)
assert thick1 - 3e5 > 1e5
assert np.isclose(thick1**2 - thick2**2, 3e5**2 - 2e5**2, rtol=1e-3)

# Constant time lead.
lead = I0/B
for hours in (0.25, 1.0):
    assert np.isclose(integrate(START_2, hours + lead),
                      integrate(START_1, hours), rtol=1e-8)
print(f"Time lead of region 1 = {lead:.4f} h = {60*lead:.2f} min")

# Recovery of A from thicknesses alone.
x1, x2 = integrate(START_1, 1), integrate(START_2, 1)
d0, s0 = START_1 - START_2, START_1 + START_2
d, s = x1 - x2, x1 + x2


def recovered_length(difference):
    return (difference*s - d0*s0)/(d0 - difference)


assert np.isclose(recovered_length(d), A, rtol=1e-6)
sensitivity = (s + A)/(d0 - d)
numeric = (recovered_length(d + 0.01) - recovered_length(d - 0.01))/0.02
assert np.isclose(sensitivity, numeric, rtol=1e-5)
print(f"A recovered from thicknesses at 1 h = {recovered_length(d):.2f} nm")
print(f"Error in A per nm error in x1-x2 at fixed sum = {sensitivity:.2f} nm/nm")


def percent_change(value):
    return 100*(value/I0 - 1)


print("Neglected effects: change of I after 1 h")

# Different crystal face in region 2.
face2 = integrate(START_2, 1, length=A/FACE_RATIO)
face_change = percent_change(invariant(x1, face2))
assert abs(face_change) > 1
print(f"Linear-constant ratio of faces (rough) = {FACE_RATIO:.1f}")
print(f"Other, faster face: x2 = {face2:.2f} nm; I change = {face_change:.2f} %")

# Region 1 hotter by 1 K.
hot = TEMPERATURE + 1
hot1 = integrate(START_1, 1, activated(A, ENERGY_A, hot),
                 activated(B, ENERGY_B, hot))
hot_change = percent_change(invariant(hot1, x2))
print(f"Temperature = {TEMPERATURE:.0f} K")
print(f"Rough activation energies: B {ENERGY_B:.1f} eV, "
      f"B/A {ENERGY_LINEAR:.1f} eV")
print(f"Region 1 hotter by 1 K: x1 rises {hot1-x1:.2f} nm; "
      f"I change = {hot_change:.2f} %")

# Common temperature rise; third variable accumulates (x1-x2) dA.
RISE = 10.0


def heated_growth(t, state):
    temperature = TEMPERATURE + RISE*t
    length = activated(A, ENERGY_A, temperature)
    parabolic = activated(B, ENERGY_B, temperature)
    length_rate = length*ENERGY_A/(K_BOLTZMANN*temperature**2)*RISE
    return [parabolic/(2*state[0] + length),
            parabolic/(2*state[1] + length),
            (state[0] - state[1])*length_rate]


heated = solve_ivp(heated_growth, (0, 1), [START_1, START_2, 0],
                   method="DOP853", rtol=1e-11, atol=1e-10)
assert heated.success
r1, r2, accumulated = heated.y[:, -1]
final_A = activated(A, ENERGY_A, TEMPERATURE + RISE)
heated_I = invariant(r1, r2, final_A)
assert np.isclose(heated_I - I0, accumulated, rtol=1e-5)
print(f"Common linear rise of {RISE:.0f} K: final A = {final_A:.2f} nm; "
      f"I change = {percent_change(heated_I):.2f} %")

# Extra initial growth, as large as B/A at zero thickness.
e1 = integrate(START_1, 1, extra=B/A)
e2 = integrate(START_2, 1, extra=B/A)
print(f"Extra rate at x=0: {B/A:.0f} nm/h; "
      f"decay length {EXTRA_LENGTH:.0f} nm (rough)")
print(f"Extra initial growth: I change = "
      f"{percent_change(invariant(e1, e2)):.3f} %")


# Full diffusion equation, scaled to a fixed interval, fast gas transfer.
def transient_thickness(start, ratio, cells=30):
    diffusivity = B/(2*ratio)
    y = np.linspace(0, 1, cells + 1)
    dy = 1/cells
    biot = 2*start/A
    profile = 1 - y*biot/(1 + biot)

    def rhs(t, state):
        x = state[-1]
        u = np.concatenate(([1.0], state[:-1]))
        speed = B/A*u[-1]
        end_slope = -2*x/A*u[-1]*(1 + ratio*u[-1])
        full = np.append(u, u[-2] + 2*dy*end_slope)
        curvature = (full[2:] - 2*full[1:-1] + full[:-2])/dy**2
        slope = (full[2:] - full[:-2])/(2*dy)
        change = diffusivity*curvature/x**2 + y[1:]*speed/x*slope
        return np.append(change, speed)

    run = solve_ivp(rhs, (0, 1), np.append(profile[1:], start),
                    method="Radau", rtol=1e-9, atol=1e-10)
    assert run.success
    return run.y[-1, -1]


stored = []
for ratio in (STORED_RATIO, 2*STORED_RATIO):
    q1 = transient_thickness(START_1, ratio)
    q2 = transient_thickness(START_2, ratio)
    assert np.isclose(q1, x1, rtol=1e-3)
    assert np.isclose(q2, x2, rtol=1e-3)
    stored.append(percent_change(invariant(q1, q2)))
# The leading correction must be proportional to the stored ratio.
assert np.isclose(stored[1]/stored[0], 2, rtol=0.05)
print(f"Dissolved-oxidant ratio C*/N (rough) = {STORED_RATIO:.4f}")
print(f"Stored oxidant, steady initial profile: I change = {stored[0]:.5f} %")

# Slowest lateral decay of a concentration disturbance in the thick oxide.
biot = 2*x1/A
root = brentq(lambda z: z*np.cos(z) + biot*np.sin(z),
              np.pi/2, np.pi - 1e-10)
cells = 200
dy = 1/cells
operator = (2*np.eye(cells) - np.eye(cells, k=1)
            - np.eye(cells, k=-1))/dy**2
operator[-1, -2] = -2/dy**2
operator[-1, -1] = 2/dy**2 + 2*biot/dy
lowest = np.min(np.linalg.eigvals(operator).real)
assert np.isclose(np.sqrt(lowest), root, rtol=1e-3)
print(f"Lateral mode at x1(1 h): z = {root:.4f}; "
      f"decay length = {x1/root:.1f} nm")

print("checks complete")
```

Output:

```
A = 200 nm; B = 300000 nm^2/h
Initial oxides: 300 and 20 nm
Initial invariant I = 145600.0 nm^2
Columns: t(h) x1(nm) x2(nm) x1-x2(nm) x1+x2+A(nm) I(nm^2)
0.00 300.00 20.00 280.00 520.00 145600.0
0.25 384.77 199.00 185.77 783.77 145600.0
1.00 578.23 460.71 117.52 1238.95 145600.0
4.00 1066.19 1002.00 64.19 2268.19 145600.0
Late-time estimate of x1-x2 at 4 h: 66.46 nm
B doubled after 0.5 h, at 1 h: x1 = 681.02, x2 = 581.47 nm
Its difference = 99.56 nm; I = 145600.0 nm^2
Time lead of region 1 = 0.4853 h = 29.12 min
A recovered from thicknesses at 1 h = 200.00 nm
Error in A per nm error in x1-x2 at fixed sum = 7.63 nm/nm
Neglected effects: change of I after 1 h
Linear-constant ratio of faces (rough) = 1.7
Other, faster face: x2 = 494.54 nm; I change = -26.84 %
Temperature = 1273 K
Rough activation energies: B 0.8 eV, B/A 2.0 eV
Region 1 hotter by 1 K: x1 rises 1.62 nm; I change = 1.51 %
Common linear rise of 10 K: final A = 183.65 nm; I change = -1.83 %
Extra rate at x=0: 1500 nm/h; decay length 7 nm (rough)
Extra initial growth: I change = -0.086 %
Dissolved-oxidant ratio C*/N (rough) = 0.0010
Stored oxidant, steady initial profile: I change = -0.00253 %
Lateral mode at x1(1 h): z = 2.7042; decay length = 213.8 nm
checks complete
```
